# Full Depletion of a Doped Silicon Nanowire by Surface Traps: a numerical check

```python
# Result under test: a cylindrical n-type wire is fully depleted by surface
# traps when its radius is below R_c = 2 Ns / N.
#   N  donor density, Ns acceptor-like traps per area, Nf positive fixed charge
#   D  trap depth below the conduction band edge at the surface (eV)
#   f  filled fraction of traps, delta free electrons per donor
# Independent road: nonlinear Poisson-Boltzmann equation in the cylinder,
# with the surface field set by the self-consistent trap charge.
import numpy as np
from scipy import constants as c
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import expit
from scipy.linalg import eigh_tridiagonal

q, nm = c.e, 1e-9
eps = 11.7 * c.epsilon_0            # silicon, rough relative permittivity
m_light, m_heavy = 0.19, 0.92       # silicon electron masses, rough
gap = 1.12                          # eV, rough
N0, Ns0 = 1e24, 1e16                # m^-3 and m^-2
D0, T0 = gap / 2, 300.0


def thermal_voltage(T):
    return c.k * T / q


def band_density(T):
    m_dos = 6**(2 / 3) * (m_heavy * m_light**2)**(1 / 3) * c.m_e
    return 2 * (2 * np.pi * m_dos * c.k * T / c.h**2)**1.5


def integrate_wire(t, X, dense=False):
    # t is the logit of (axis electron density / N); X = R / Debye length
    nu, w = expit(t), expit(-t)
    x0 = 1e-5

    def rhs(x, y):
        u, du, _ = y
        return [du, -du / x - (w - nu * np.expm1(u)), nu * np.exp(u) * x]

    start = [-w * x0**2 / 4, -w * x0 / 2, nu * x0**2 / 2]
    return solve_ivp(rhs, (x0, X), start, method="DOP853", rtol=1e-9,
                     atol=1e-13, dense_output=dense)


def solve_wire(R, N=N0, Ns=Ns0, D=D0, T=T0, Nf=0.0):
    vt = thermal_voltage(T)
    debye = np.sqrt(eps * vt / (q * N))
    X = R / debye

    def state(t):
        u, du, y = integrate_wire(t, X).y[:, -1]
        axis_gap = vt * (np.log(band_density(T) / N) - np.log(expit(t)))
        f = expit((D - (axis_gap - vt * u)) / vt)
        field = -du * vt / debye
        return f, field, 2 * y / X**2, -u * vt, axis_gap

    def mismatch(t):
        f, field = state(t)[:2]
        return (q * (Ns * f - Nf) / eps - field) / (q * Ns / eps)

    t = brentq(mismatch, -60, 30, xtol=1e-10)
    f, field, delta, bend, axis_gap = state(t)
    return dict(t=t, f=f, field=field, delta=delta, bend=bend,
                axis_gap=axis_gap, debye=debye, X=X)


def threshold(Ra, Rb, **kw):
    # electrons per length divided by R, extrapolated linearly to zero
    ya = Ra * solve_wire(Ra, **kw)["delta"]
    yb = Rb * solve_wire(Rb, **kw)["delta"]
    return Ra - ya * (Rb - Ra) / (yb - ya)


Rc = 2 * Ns0 / N0
vt = thermal_voltage(T0)
print(f"donor density N = {N0*1e-6:.1e} cm^-3")
print(f"trap density Ns = {Ns0*1e-4:.1e} cm^-2")
print(f"temperature = {T0:.0f} K, kT = {vt*1e3:.2f} meV")
print(f"silicon relative permittivity (rough) = {eps/c.epsilon_0:.1f}")
print(f"band density Nc = {band_density(T0)*1e-6:.2e} cm^-3")
print(f"trap depth D (midgap) = {D0:.2f} eV, gap (rough) = {gap:.2f} eV")
print(f"critical radius 2Ns/N = {Rc/nm:.2f} nm")
print(f"flat-surface depletion depth Ns/N = {Ns0/N0/nm:.2f} nm")
print(f"donors per length at R_c = {np.pi*Rc**2*N0*nm:.4f} per nm")
print(f"trap sites per length at R_c = {2*np.pi*Rc*Ns0*nm:.4f} per nm")

# Threshold from the full electrostatic solution, for three different cases
R_num = threshold(25 * nm, 30 * nm)
assert abs(R_num - Rc) < 0.02 * nm
print(f"threshold from Poisson-Boltzmann = {R_num/nm:.3f} nm")
N2, Ns2 = 5e24, 3e16
R_num2 = threshold(15 * nm, 18 * nm, N=N2, Ns=Ns2)
assert abs(R_num2 - 2 * Ns2 / N2) < 0.02 * nm
print(f"second case N = {N2*1e-6:.0e} cm^-3, Ns = {Ns2*1e-4:.0e} cm^-2:")
print(f"  formula {2*Ns2/N2/nm:.2f} nm, numerical {R_num2/nm:.3f} nm")
Nf = 1e15
R_num3 = threshold(25 * nm, 30 * nm, Nf=Nf)
assert abs(R_num3 - 2 * (Ns0 - Nf) / N0) < 0.02 * nm
print(f"with fixed charge {Nf*1e-4:.0e} cm^-2: formula "
      f"{2*(Ns0-Nf)/N0/nm:.2f} nm, numerical {R_num3/nm:.3f} nm")

# Both sides of the threshold; 2e-3 allows for the thermal residue at R_c
print("R (nm) | free fraction: numerical, formula | trap filling f")
for r in (10, 15, 20, 22, 25, 30, 40):
    s = solve_wire(r * nm)
    expected = max(0.0, 1 - Rc / (r * nm))
    assert abs(s["delta"] - expected) < 2e-3
    assert abs(s["f"] - min(1.0, r * nm / Rc)) < 2e-3
    print(f"  {r:2d} | {s['delta']:.2e}, {expected:.4f} | {s['f']:.4f}")

# Neutral core of the thickest wire: radius where the density is N/2
R4 = 40 * nm
s = solve_wire(R4)
sol = integrate_wire(s["t"], s["X"], dense=True).sol
half = brentq(lambda x: expit(s["t"]) * np.exp(sol(x)[0]) - 0.5, 1e-3, s["X"])
core = R4 * np.sqrt(1 - Rc / R4)
assert abs(half * s["debye"] - core) < s["debye"]   # edge is blurred thermally
print(f"core radius at R = 40 nm: sharp edge {core/nm:.2f} nm, "
      f"half density {half*s['debye']/nm:.2f} nm")
print(f"Debye length = {s['debye']/nm:.2f} nm")

# Field and band bending at the critical radius
s = solve_wire(Rc)
bend = q * N0 * Rc**2 / (4 * eps)
field = q * Ns0 / eps
assert abs(s["bend"] / bend - 1) < 0.01
assert abs(s["field"] / field - 1) < 0.01
assert bend < gap
print(f"band bending at R_c: formula {bend:.4f} eV, "
      f"numerical {s['bend']:.4f} eV")
print(f"surface field at R_c: formula {field*1e-8:.4f} MV/cm, "
      f"numerical {s['field']*1e-8:.4f} MV/cm")
print(f"axis band edge above Fermi level at R_c = {s['axis_gap']:.3f} eV")


def residue(D, T):
    v = thermal_voltage(T)
    K = band_density(T) / N0 * v / bend * np.expm1(bend / v) * np.exp(-D / v)
    return (-K + np.sqrt(K * K + 4 * K)) / 2


# Thermal residue; the formula neglects screening, an error of order delta
print("free fraction at R_c: trap depth, T | numerical | formula")
for D, T in ((0.56, 300), (0.45, 300), (0.35, 300), (0.25, 300), (0.56, 400)):
    num, form = solve_wire(Rc, D=D, T=T)["delta"], residue(D, T)
    if num < 0.02:
        assert abs(form / num - 1) < 10 * num + 1e-3
    print(f"  {D:.2f} eV, {T} K | {num:.2e} | {form:.2e}")

# Random numbers of donors and traps in a short segment
L = 100 * nm
mean = np.pi * Rc**2 * N0 * L
rng = np.random.default_rng(1)
ratio = rng.poisson(mean, 200000) / rng.poisson(mean, 200000)
spread = np.sqrt(2 / mean)
assert abs(ratio.std() / spread - 1) < 0.05
print(f"donors in a {L/nm:.0f} nm segment at R_c = {mean:.1f}")
print(f"relative spread of R_c: formula {100*spread:.1f} %, "
      f"sampled {100*ratio.std():.1f} %")


# Zero-point energy in the parabolic potential of the depleted wire
def zero_point(m):
    return c.hbar * np.sqrt(q**2 * N0 / (2 * eps * m * c.m_e)) / 2 / q


def zero_point_grid(m, n=1001):
    x = np.linspace(-Rc, Rc, n + 2)[1:-1]
    kin = c.hbar**2 / (2 * m * c.m_e * (x[1] - x[0])**2) / q
    pot = q * N0 * x**2 / (4 * eps)
    return eigh_tridiagonal(2 * kin + pot, -kin * np.ones(n - 1),
                            select="i", select_range=(0, 0))[0][0]


for m in (m_light, m_heavy):
    assert abs(zero_point_grid(m) / zero_point(m) - 1) < 0.01
print(f"zero-point energy, light-light valleys = "
      f"{2e3*zero_point(m_light):.1f} meV")
print(f"zero-point energy, light-heavy valleys = "
      f"{1e3*(zero_point(m_light)+zero_point(m_heavy)):.1f} meV")

# Electrons left on an axial donor (one empty state, two spin states)
for depth in (0.045, 0.10):
    weight = 2 * np.exp(-(s["axis_gap"] - depth) / vt)
    filled = weight / (1 + weight)
    assert filled < 0.05
    print(f"axial donor {depth:.3f} eV deep: occupied {100*filled:.2f} %")

print("verified")
```

Running it gives:

```
donor density N = 1.0e+18 cm^-3
trap density Ns = 1.0e+12 cm^-2
temperature = 300 K, kT = 25.85 meV
silicon relative permittivity (rough) = 11.7
band density Nc = 2.74e+19 cm^-3
trap depth D (midgap) = 0.56 eV, gap (rough) = 1.12 eV
critical radius 2Ns/N = 20.00 nm
flat-surface depletion depth Ns/N = 10.00 nm
donors per length at R_c = 1.2566 per nm
trap sites per length at R_c = 1.2566 per nm
threshold from Poisson-Boltzmann = 20.000 nm
second case N = 5e+18 cm^-3, Ns = 3e+12 cm^-2:
  formula 12.00 nm, numerical 12.000 nm
with fixed charge 1e+11 cm^-2: formula 18.00 nm, numerical 18.000 nm
R (nm) | free fraction: numerical, formula | trap filling f
  10 | 2.48e-08, 0.0000 | 0.5000
  15 | 2.67e-07, 0.0000 | 0.7500
  20 | 8.38e-04, 0.0000 | 0.9992
  22 | 9.09e-02, 0.0909 | 1.0000
  25 | 2.00e-01, 0.2000 | 1.0000
  30 | 3.33e-01, 0.3333 | 1.0000
  40 | 5.00e-01, 0.5000 | 1.0000
core radius at R = 40 nm: sharp edge 28.28 nm, half density 28.33 nm
Debye length = 4.09 nm
band bending at R_c: formula 0.1547 eV, numerical 0.1544 eV
surface field at R_c: formula 0.1547 MV/cm, numerical 0.1545 MV/cm
axis band edge above Fermi level at R_c = 0.223 eV
free fraction at R_c: trap depth, T | numerical | formula
  0.56 eV, 300 K | 8.38e-04 | 8.42e-04
  0.45 eV, 300 K | 6.81e-03 | 7.05e-03
  0.35 eV, 300 K | 3.97e-02 | 4.77e-02
  0.25 eV, 300 K | 1.60e-01 | 2.86e-01
  0.56 eV, 400 K | 8.28e-03 | 8.49e-03
donors in a 100 nm segment at R_c = 125.7
relative spread of R_c: formula 12.6 %, sampled 12.8 %
zero-point energy, light-light valleys = 17.6 meV
zero-point energy, light-heavy valleys = 12.8 meV
axial donor 0.045 eV deep: occupied 0.21 %
axial donor 0.100 eV deep: occupied 1.72 %
verified
```
